# Sobolev Optical Depth and Escape Probability: Two Derivations and Their Validity: a program that tests the result

```python
"""Sobolev escape from a spectral line in a moving gas.
Result under test: tau = A lam^3 (g_u n_l/g_l - n_u)/(8 pi |Q|) and
beta = (1-exp(-tau))/tau for one direction, then averaged over directions.
A: spontaneous rate; lam: wavelength; n_l, n_u: level densities; g: weights;
Q: velocity gradient along the ray; v_D = sqrt(2kT/m): Doppler speed.
The direct side integrates depth and emission along rays, frequency by frequency.
It also tests how the error depends on v_D/(Q H), H being a scale length,
and how Lorentz wings require a large velocity span of the medium.
"""
import numpy as np
import sympy as sp
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as const
from scipy.special import voigt_profile


def escape(tau):
    return -np.expm1(-tau) / tau


def integration_rule(size):
    """Nodes, weights and running-integral matrix on [-1, 1]."""
    nodes, weights = leggauss(size)
    poly = legvander(nodes, size)
    order = np.arange(size)
    running = np.empty((size, size))
    running[:, 0] = 1 + nodes
    running[:, 1:] = (poly[:, 2:] - poly[:, :-2]) / (2 * order[1:] + 1)
    project = (order[:, None] + 0.5) * poly[:, :size].T * weights
    return nodes, weights, running @ project


# Hydrogen 1s-2p: dipole in atomic units, then conversion to SI
r = sp.symbols("r", positive=True)
radial_1s = 2 * sp.exp(-r)
radial_2p = r * sp.exp(-r / 2) / (2 * sp.sqrt(6))
radial_dipole = float(sp.integrate(radial_1s * radial_2p * r**3, (r, 0, sp.oo)))
z_squared = radial_dipole**2 / 3
omega_au = 0.5 - 0.125
hartree = const.physical_constants["Hartree energy"][0]
c, h = const.c, const.h
A = 4 / 3 * (omega_au * const.alpha)**3 * z_squared * hartree / const.hbar
nu0 = omega_au * hartree / h
lam = c / nu0
weight_ratio = 3.0
f_abs = 2 * omega_au * z_squared
area_from_A = A * lam**2 * weight_ratio / (8 * np.pi)
area_from_f = const.e**2 * f_abs / (4 * const.epsilon_0 * const.m_e * c)
assert abs(area_from_A / area_from_f - 1) < 1e-7

# Chosen gas parameters
n_lower, temperature, Q, scale_length = 2.0e6, 1.0e4, 1.0e-7, 4.0e12
v_D = np.sqrt(2 * const.k * temperature / (const.m_p + const.m_e))
doppler_hz = v_D / lam
length_D = v_D / Q
B_ul = A * c**2 / (2 * h * nu0**3)
B_lu = weight_ratio * B_ul
y, wt, cumulative = integration_rule(300)


def sobolev_depth(n_l, n_u, gradient):
    return A * lam**3 * (weight_ratio * n_l - n_u) / (8 * np.pi * abs(gradient))


def ray_transfer(n_l, n_u, gradient, arriving, scale=np.inf):
    """Total depth per start detuning, mean transmission, mean intensity."""
    x = np.linspace(-30, 30, 601)
    nu = nu0 + x * doppler_hz
    length = 60 * v_D / abs(gradient)
    s = length * (y + 1) / 2
    sign = 1 if arriving else -1
    local = nu[:, None] * (1 + sign * gradient * s / c)
    sigma, gamma = doppler_hz / np.sqrt(2), A / (4 * np.pi)
    profile = voigt_profile(local - nu0, sigma, gamma) * np.exp(s / scale)
    opacity = h * nu0 / (4 * np.pi) * (n_l * B_lu - n_u * B_ul) * profile
    emission = h * nu0 / (4 * np.pi) * n_u * A * profile
    depth = length / 2 * opacity @ cumulative.T
    total = length / 2 * opacity @ wt
    start = voigt_profile(nu - nu0, sigma, gamma) * (x[1] - x[0]) * doppler_hz
    mean_j = start @ ((emission * np.exp(-depth)) @ wt) * length / 2
    return (x, total), start @ np.exp(-total), mean_j


tau = sobolev_depth(n_lower, 0, Q)
beta = escape(tau)
(start_x, ray_depths), beta_ray, _ = ray_transfer(n_lower, 0, Q, False)
# Photons starting blueward of the core cross the whole Doppler profile.
# Their depth carries a factor nu0/nu, which the Sobolev formula sets to one.
tau_ray = ray_depths[np.argmin(abs(start_x - 4))]
tau_far = ray_depths[np.argmin(abs(start_x - 15))]
assert abs(tau_ray / tau - 1) < 3e-4
assert abs(tau_far * (1 + 15 * v_D / c) / tau - 1) < 5e-5
# The finite frequency range omits a small part of the Lorentz wings
assert abs(beta_ray / beta - 1) < 3e-4
_, beta_contracting, _ = ray_transfer(n_lower, 0, -Q, False)
assert abs(beta_contracting / beta - 1) < 3e-4

# Net radiative rate with a populated upper level and stimulated emission
n_upper = 0.1 * n_lower
tau_pop = sobolev_depth(n_lower, n_upper, Q)
_, continuum_factor, mean_j = ray_transfer(n_lower, n_upper, Q, True)
net_rate = n_upper * A - (n_lower * B_lu - n_upper * B_ul) * mean_j
net_fraction = net_rate / (n_upper * A)
assert abs(net_fraction / escape(tau_pop) - 1) < 3e-4
assert abs(continuum_factor / escape(tau_pop) - 1) < 3e-4

# Density rising or falling along the ray
beta_rise = ray_transfer(n_lower, 0, Q, False, scale_length)[1]
beta_fall = ray_transfer(n_lower, 0, Q, False, -scale_length)[1]
beta_pair = (beta_rise + beta_fall) / 2
assert beta_rise < beta < beta_fall
assert abs(beta_pair - beta) < 0.2 * min(beta - beta_rise, beta_fall - beta)

print(f"Lyman alpha oscillator strength: {f_abs:.5f}")
print(f"Spontaneous rate A: {A:.5e} s^-1")
print(f"Wavelength: {lam * 1e9:.4f} nm")
print(f"Lower-level density: {n_lower:.3e} m^-3")
print(f"Temperature: {temperature:.0f} K")
print(f"Velocity gradient Q: {Q:.3e} s^-1")
print(f"Doppler speed v_D: {v_D:.1f} m/s")
print(f"Sobolev length v_D/Q: {length_D:.4e} m")
print(f"Optical depth, formula: {tau:.5f}")
print(f"Optical depth, ray from 4 Doppler widths: {tau_ray:.5f}")
print(f"Escape probability, formula: {beta:.5f}")
print(f"Escape probability, ray integral: {beta_ray:.5f}")
print(f"Escape probability, contracting gas: {beta_contracting:.5f}")
print(f"Steady net downward rate per excited atom A*beta: {A * beta:.4e} s^-1")
print(f"Mean emissions per escape 1/beta (complete redistribution): {1 / beta:.4f}")
print(f"Wing speed tau*A*lam/(4 pi^2): {tau * A * lam / (4 * np.pi**2):.3f} m/s")
print(f"Test with n_u/n_l: {n_upper / n_lower:.2f}")
print(f"  optical depth: {tau_pop:.5f}")
print(f"  net rate/(n_u A), ray integral: {net_fraction:.5f}")
print(f"  escape formula: {escape(tau_pop):.5f}")
print(f"Density scale length H: {scale_length:.3e} m")
print(f"Sobolev length/H: {length_D / scale_length:.5f}")
print(f"Escape toward rising density: {beta_rise:.5f}")
print(f"Escape toward falling density: {beta_fall:.5f}")
print(f"Mean of these two directions: {beta_pair:.5f}")

# Radial flow v = sqrt(r), density r^-2.5, source function r^-2, at r = 1
node, node_weight, node_running = integration_rule(160)
mu_nodes, mu_weights = leggauss(24)


def net_escape_on_ray(depth_scale, doppler, mu):
    """1 - J/S from one direction, with the actual flow along the ray."""
    x = np.linspace(-6, 6, 81)
    half = 7 * doppler / (1 - mu**2 / 2)
    s = half * (node + 1)
    radius = np.sqrt(1 + 2 * mu * s + s**2)
    speed_along = np.sqrt(radius) * (mu + s) / radius
    shift = (speed_along - mu) / doppler
    gauss = np.exp(-(x[:, None] + shift)**2) / np.sqrt(np.pi)
    opacity = depth_scale * radius**-2.5 * gauss / doppler
    depth = half * opacity @ node_running.T
    intensity = half * (opacity * np.exp(-depth) * radius**-2) @ node_weight
    start = np.exp(-x**2) / np.sqrt(np.pi) * (x[1] - x[0])
    return 1 - start @ intensity


# Ray gradient used in the angular average, checked by finite differences
for mu in (-0.8, 0.3, 1.0):
    speeds = []
    for step in (-1e-4, 1e-4):
        radius = np.sqrt(1 + 2 * mu * step + step**2)
        speeds.append(np.sqrt(radius) * (mu + step) / radius)
    slope = (speeds[1] - speeds[0]) / 2e-4
    assert abs(slope - (mu**2 * 0.5 + (1 - mu**2))) < 1e-6

print("Radial flow v ~ sqrt(r); depth scale = tau at mu=0")
for depth_scale in (3.0, 30.0):
    average = mu_weights @ escape(depth_scale / (1 - mu_nodes**2 / 2)) / 2
    radial_only = escape(depth_scale / 0.5)
    print(f"Depth scale {depth_scale:.0f}: angle-averaged beta {average:.6f}")
    print(f"  beta from radial gradient alone: {radial_only:.6f}")
    errors, one_way = [], []
    for doppler in (0.02, 0.01, 0.005, 0.0025):
        direct = sum(w * net_escape_on_ray(depth_scale, doppler, m)
                     for m, w in zip(mu_nodes, mu_weights)) / 2
        errors.append(direct / average - 1)
        one_way.append(net_escape_on_ray(depth_scale, doppler, 1.0)
                       / radial_only - 1)
        print(f"  v_D/v {doppler:.4f}: relative error, average {errors[-1]:.3e},"
              f" outward {one_way[-1]:.3e}")
    assert abs(errors[1]) < 0.02
    # Halving the Doppler speed: quadratic for the average, linear one way
    assert abs(errors[-2] / errors[-1]) > 3.5
    assert 1.7 < one_way[-2] / one_way[-1] < 2.4
    assert abs(direct / radial_only - 1) > 0.2

# Lorentz line, half width 1, in a medium of finite velocity span
wing_tau = 100.0
t = np.linspace(-25, 25, 400001)
detuning = np.sinh(t)
lorentz_weight = (t[1] - t[0]) / (np.pi * np.cosh(t))
wing_span = wing_tau / np.pi
print(f"Lorentz line, tau {wing_tau:.0f}: tau/pi = {wing_span:.3f} half widths")
span_ratios = []
for factor in (0.1, 1.0, 10.0, 100.0):
    span = factor * wing_span
    covered = (np.arctan(detuning) - np.arctan(detuning - span)) / np.pi
    finite_beta = lorentz_weight @ np.exp(-wing_tau * covered)
    span_ratios.append(finite_beta / escape(wing_tau))
    print(f"  span/(tau/pi) {factor:.1f}: escape/Sobolev {span_ratios[-1]:.4f}")
assert span_ratios[0] > 3
assert abs(span_ratios[-1] - 1) < 0.05
assert all(a > b for a, b in zip(span_ratios, span_ratios[1:]))

print("all assertions hold")
```

Running it gives:

```
Lyman alpha oscillator strength: 0.41620
Spontaneous rate A: 6.26832e+08 s^-1
Wavelength: 121.5023 nm
Lower-level density: 2.000e+06 m^-3
Temperature: 10000 K
Velocity gradient Q: 1.000e-07 s^-1
Doppler speed v_D: 12845.2 m/s
Sobolev length v_D/Q: 1.2845e+11 m
Optical depth, formula: 2.68420
Optical depth, ray from 4 Doppler widths: 2.68363
Escape probability, formula: 0.34711
Escape probability, ray integral: 0.34711
Escape probability, contracting gas: 0.34711
Steady net downward rate per excited atom A*beta: 2.1758e+08 s^-1
Mean emissions per escape 1/beta (complete redistribution): 2.8809
Wing speed tau*A*lam/(4 pi^2): 5.178 m/s
Test with n_u/n_l: 0.10
  optical depth: 2.59473
  net rate/(n_u A), ray integral: 0.35663
  escape formula: 0.35662
Density scale length H: 4.000e+12 m
Sobolev length/H: 0.03211
Escape toward rising density: 0.34154
Escape toward falling density: 0.35273
Mean of these two directions: 0.34714
Radial flow v ~ sqrt(r); depth scale = tau at mu=0
Depth scale 3: angle-averaged beta 0.268687
  beta from radial gradient alone: 0.166254
  v_D/v 0.0200: relative error, average -2.418e-05, outward 1.691e-01
  v_D/v 0.0100: relative error, average -6.028e-06, outward 8.548e-02
  v_D/v 0.0050: relative error, average -1.506e-06, outward 4.298e-02
  v_D/v 0.0025: relative error, average -3.764e-07, outward 2.155e-02
Depth scale 30: angle-averaged beta 0.027778
  beta from radial gradient alone: 0.016667
  v_D/v 0.0200: relative error, average 7.293e-05, outward 2.819e-01
  v_D/v 0.0100: relative error, average 1.823e-05, outward 1.414e-01
  v_D/v 0.0050: relative error, average 4.559e-06, outward 7.082e-02
  v_D/v 0.0025: relative error, average 1.140e-06, outward 3.544e-02
Lorentz line, tau 100: tau/pi = 31.831 half widths
  span/(tau/pi) 0.1: escape/Sobolev 5.7221
  span/(tau/pi) 1.0: escape/Sobolev 2.0673
  span/(tau/pi) 10.0: escape/Sobolev 1.1667
  span/(tau/pi) 100.0: escape/Sobolev 1.0193
all assertions hold
```
